Quantum and transport lifetimes for remote donors: asymptotics and first corrections

**1. The decision**

Suppose the mobility of a modulation-doped layer is known and a calculation needs the width of its electron levels, for instance to see whether Landau levels overlap. May the lifetime from the mobility be used for the width? For the GaAs structure evaluated below, the zero-field level width ħ/τ_q (full width at half maximum), estimated in the Born approximation for an electron sheet of zero thickness, is about 1.1 meV; this is the scale to compare with the Landau-level spacing, not the width of well-separated levels in a strong field. The mobility lifetime would give about 0.013 meV, too small by a factor of nearly 90 in this model; for an electron layer of realistic depth the factor is nearer 65 (section 5). The factor can be estimated from the Fermi wavenumber k_F and the distance d between donors and electrons: it is of order (2k_F d)², provided that 2k_F d is large and d also exceeds the screening length.

Two lifetimes are involved. The quantum lifetime τ_q is the mean time before an electron leaves its momentum state, by any angle. The transport lifetime τ_tr is the time in which the mean momentum decays, and it sets the conductivity.

**2. Model and screened potential**

The electrons form a sheet of zero thickness and density n_s, with one parabolic band of mass m, two spin states and zero temperature. Then

k_F = √(2πn_s),  E_F = ħ²k_F²/(2m),  D = m/(πħ²),

where D is the density of states per area, both spins included, so that n_s = D E_F. Donors of charge +e lie at random, uncorrelated positions in a parallel plane, with sheet density n_i. The distance d runs from that plane to the electron sheet, so it exceeds the undoped spacer by the depth of the electron layer. The permittivity ε is uniform.

For in-plane wavenumber q, Poisson's equation for one donor at z = 0 is

(∂²/∂z² − q²) φ = −(e/ε) δ(z).

The decaying solution is φ = C exp(−q|z|). Its slope jumps by −2qC at z = 0, and this must equal −e/ε, so C = e/(2εq). An electron at distance d has the potential energy

U_ext(q) = −e² exp(−qd)/(2εq).

The electrons respond to the total potential energy U with a density change δn = −Π(q)U. Linear response gives

Π(q) = 2∫d²k/(2π)² (f_k − f_{k+q})/(E_{k+q} − E_k).

In the second term substitute k → −k−q. It becomes equal to the first, so, with principal values,

Π(q) = 4∫d²k/(2π)² f_k/(E_{k+q} − E_k)
  = (2m/(π²ħ²)) ∫₀^{k_F} k dk ∫₀^{2π} dθ/(q² + 2kq cosθ).

For 2k < q the angular integral is 2π/[q√(q² − 4k²)]. For 2k > q it vanishes: with t = tan(θ/2) it is proportional to the principal value of ∫dt/(c² − t²) over the whole line. The antiderivative (1/2c) ln|(c+t)/(c−t)| vanishes at both ends, and the contributions on the two sides of each pole cancel. For q ≤ 2k_F the k integral therefore stops at q/2:

∫₀^{q/2} k dk/√(q² − 4k²) = q/4,

Π = (2m/(π²ħ²)) (2π/q)(q/4) = m/(πħ²) = D.

Elastic scattering on the Fermi circle has q ≤ 2k_F, so this constant suffices. The density change adds the energy e²δn/(2εq):

U = U_ext − (q_s/q) U,  q_s = e²D/(2ε).

Solving for U gives

U(q) = −(1/D) exp(−qd)/(1 + q/q_s).

The sign drops out of the rates in the Born approximation. As q → 0 the strength tends to 1/D, whatever the permittivity: long waves are fully screened.

**3. The two rates**

For uncorrelated donors the interference terms average to zero at q ≠ 0, and the rates of single donors add. The golden rule gives

1/τ_q = (2π/ħ) n_i ∫d²k′/(2π)² |U|² δ(E′ − E).

Since k′dk′ = (m/ħ²)dE′, the energy integral leaves an angular integral over the full circle. The two halves are equal, so

1/τ_q = (m n_i/(πħ³)) ∫₀^π |U|² dθ.

Insert |U|² = w/D² with 1/D² = π²ħ⁴/m²:

1/τ_q = Γ ∫₀^π w dθ,  Γ = πħn_i/m,

w = exp(−2qd)/(1 + q/q_s)²,  q = 2k_F sin(θ/2).

For transport, apply a field F along x, so that the force is −eF. Write the change of occupation as (−∂f₀/∂E) g(θ), and let P(φ) be the scattering rate per unit angle. The linearized Boltzmann equation is

eFv_F cosθ = ∫P(φ) [g(θ+φ) − g(θ)] dφ,

with φ running over the full circle. Try g = A cosθ. Expand cos(θ+φ) = cosθ cosφ − sinθ sinφ; the sine term integrates to zero because P is even. The right side becomes −A cosθ/τ_tr, with

1/τ_tr = ∫P(φ)(1 − cosφ) dφ = Γ ∫₀^π w (1 − cosθ) dθ.

Hence A = −eFv_Fτ_tr. The current density is

j = −e D ⟨v_F cosθ · g⟩ = e²D v_F² τ_tr F/2,

where the angular mean of cos²θ gave 1/2. Because v_F²/2 = E_F/m and DE_F = n_s, the conductivity is n_s e²τ_tr/m and the mobility is μ = eτ_tr/m.

**4. Leading asymptotics**

Put X = 2k_F d. When X ≫ 1, the exponential confines θ to about 1/X, so 2qd ≈ Xθ and 1 − cosθ ≈ θ²/2. When also q_s d ≫ 1, the relevant q ~ 1/d is small compared with q_s and the denominator of w is one. The upper limit may be moved to infinity at exponentially small cost:

1/τ_q ≈ Γ ∫₀^∞ exp(−Xθ) dθ = Γ/X,

1/τ_tr ≈ Γ ∫₀^∞ (θ²/2) exp(−Xθ) dθ = Γ/X³.

Therefore

τ_tr/τ_q ≈ X² = (2k_F d)².

The ratio is the inverse of the mean of 1 − cosθ per collision. Direction performs a random walk: after N independent collisions the mean cosine is (1 − 1/X²)^N ≈ exp(−N/X²), so about X² collisions are needed to turn the momentum. Increasing d helps τ_q once, by reducing the number of collisions. It helps τ_tr three times over, because each remaining collision also turns the electron less.

**5. Corrections at large setback**

Two approximations were made, small angles and perfect screening. To treat them together, use t = 2qd = 2X sin(θ/2) as the variable. With s = sin(θ/2) = t/(2X),

dθ = 2ds/√(1 − s²) = (dt/X)(1 + t²/(8X²) + …),

1 − cosθ = 2s² = t²/(2X²),  q/q_s = t/a,  a = 2q_s d.

The rates become

1/τ_q = (Γ/X) ∫₀^∞ e^(−t) (1 + t/a)^(−2) (1 + t²/(8X²) + …) dt,

1/τ_tr = (Γ/(2X³)) ∫₀^∞ t² e^(−t) (1 + t/a)^(−2) (1 + t²/(8X²) + …) dt.

Expand (1 + t/a)^(−2) = 1 − 2t/a + 3t²/a² − … and use ∫₀^∞ tⁿe^(−t) dt = n!:

1/τ_q = (Γ/X) [1 − 2/a + 6/a² + 1/(4X²) + …],

1/τ_tr = (Γ/X³) [1 − 6/a + 36/a² + 3/(2X²) + …].

The inverse of the second bracket is 1 + 6/a + (36 − 36)/a² − 3/(2X²). Multiplying by the first gives

τ_tr/τ_q = X² [1 + 4/a − 6/a² − 5/(4X²) + …].

In the original quantities this reads

τ_tr/τ_q = (2k_F d)² + 8k_F²d/q_s − 5/4 − 6k_F²/q_s² + O(1/d).

The first correction, linear in d, comes from screening and raises the ratio. The angular correction is −5/4 and lowers it. For perfect screening, q_s → ∞, it is the first correction that remains.

The linear term has a simple reading. To first order in q/q_s,

exp(−qd)/(1 + q/q_s) ≈ exp[−q(d + 1/q_s)].

The donors act as if they were farther away by one screening length:

τ_q ≈ 2k_F(d + 1/q_s)/Γ,  τ_tr ≈ [2k_F(d + 1/q_s)]³/Γ.

Expanding these reproduces the terms 2/a and 6/a above.

The sign of the linear term belongs to the sheet of zero thickness. In a layer of finite depth the induced charge acts on the electrons through a form factor 1 − q⟨|z − z′|⟩ + …, where ⟨|z − z′|⟩ is the mean vertical distance between two electrons. With d measured to the centroid of the layer, the denominator becomes 1 + q(1/q_s − ⟨|z − z′|⟩) to first order, and the shift of the setback is 1/q_s − ⟨|z − z′|⟩. In a GaAs heterojunction at the density of section 7, ⟨|z − z′|⟩ is about 6 nm and 1/q_s about 5 nm. The two terms nearly cancel, and the ratio at d = 30 nm falls back to about 65, close to (2k_F d)².

**6. When screening is not strong**

If X is large but q_s d is arbitrary, keep the screening denominator and drop the terms in 1/X²:

τ_tr/τ_q ≈ (2k_F d)² F,  F = 2J₀/J₂,

J_n = ∫₀^∞ tⁿ e^(−t) (1 + t/a)^(−2) dt.

Define G = ∫₀^∞ e^(−t)/(a+t) dt = e^a E₁(a), with E₁ the exponential integral. Integration by parts gives ∫₀^∞ e^(−t)/(a+t)² dt = 1/a − G, so

J₀ = a − a²G.

For J₂ write t² = (a+t)² − 2a(a+t) + a²:

J₂ = a²[1 − 2aG + a²(1/a − G)] = a²[1 + a − (2a + a²)G].

F exceeds one at any finite a. To see this, let h(t) = (1 + t/a)^(−2), which falls with t while t² rises. Then

½∬ e^(−t−t′) (t² − t′²)[h(t) − h(t′)] dt dt′ = J₂ − 2J₀ < 0,

because the integrand is nowhere positive. Physically, the factor 1/(1 + q/q_s)² suppresses large momentum transfers relative to small ones, and the large ones matter most to transport.

For a → 0, J₀ → a and J₂ → a², so F → 2/a = 1/(q_s d), and

τ_tr/τ_q → 4k_F²d/q_s  for 1/k_F ≪ d ≪ 1/q_s.

The ratio now grows as d, not d². In this regime 1/τ_q → Γq_s/k_F no longer depends on d: small-angle scattering is cut off by screening at q ~ q_s, before the setback has any effect. The approach to the limit is slow, since the relative correction is of order a ln(1/a). At q_s d = 0.1 the closed form gives F = 12.9, against the limiting 10; at q_s d = 1 it gives 2.54, and at q_s d = 10 it gives 1.19.

This window requires q_s ≪ k_F. In the GaAs example q_s is larger than k_F, so reducing d does not lead there. It leads to large-angle scattering instead. With the donors moved into the electron plane, the full integrals give a ratio of 1.56.

**7. A GaAs heterostructure**

Take as model inputs m = 0.067 electron masses, relative permittivity 12.9 (the GaAs value is near 13; the third figure is a chosen input), n_s = n_i = 3.00×10¹⁵ m⁻² and d = 30 nm. These give

k_F = 0.1373 nm⁻¹,  E_F = 10.7 meV,  q_s = 0.1963 nm⁻¹,  Γ = 16.28 ps⁻¹.

The two large parameters are

X = 2 × 0.1373 × 30 = 8.24,  q_s d = 0.1963 × 30 = 5.89.

The leading formulas then give

τ_q ≈ 8.238/16.28 ps = 0.506 ps,

τ_tr ≈ 8.238³/16.28 ps = 34.3 ps,

τ_tr/τ_q ≈ 8.238² = 67.9.

The full angular integrals of section 3 give

**τ_q = 0.58 ps,  τ_tr = 51 ps,  τ_tr/τ_q = 87.5.**

The leading ratio is 22% below the full one. The expansion of section 5 accounts for the difference. Its successive terms are

67.86 + 67.86 × 2/5.889 − 1.25 − 67.86 × 1.5/5.889²
 = 67.86 + 23.05 − 1.25 − 2.94 = 86.7,

which is 0.9% below the full value. For the sheet of zero thickness, screening supplies nearly all of the correction; the depth of a real layer largely offsets it (section 5). The closed form F = 1.310, without the angular term, gives 88.9.

The shifted setback is d + 1/q_s = 30 + 5.09 = 35.1 nm, which raises X to 9.64. It gives τ_q ≈ 0.59 ps and τ_tr ≈ 55 ps, respectively 1% and 7% above the full integrals. Inverting the brackets of section 5 gives τ_q = (X/Γ)[1 + 2/a − 2/a² − 1/(4X²) + …] and τ_tr = (X³/Γ)[1 + 6/a − 3/(2X²) + …], while the shifted forms give 1 + 2/a and (1 + 2/a)³ = 1 + 6/a + 12/a² + …. The leading excess is therefore 2/a² + 1/(4X²) for τ_q and 12/a² + 3/(2X²) for τ_tr, six times larger, which is why the transport lifetime is the less accurate.

The mobility is μ = eτ_tr/m = 134 m²/(V s), or 1.34×10⁶ cm²/(V s), and the sheet resistance 1/(n_s eμ) is 15.5 ohm. The rms scattering angle is 8.7°. The level width is ħ/τ_q = 1.13 meV; dividing by 87.5 gives the 0.013 meV that the transport lifetime would have suggested.

The next table varies d at fixed n_s and n_i. This isolates the dependence on setback but does not describe a series of ungated samples: the field en_s/ε drops about 0.25 V across 60 nm, comparable to the band offset, so the density of a real structure falls as the setback grows. The full integrals at three setbacks, with the four-term expansion for comparison, are:

d = 15 nm: τ_q = 0.33 ps, τ_tr = 8.2 ps, ratio 25.1; expansion 24.3
d = 30 nm: τ_q = 0.58 ps, τ_tr = 51 ps, ratio 87.5; expansion 86.7
d = 60 nm: τ_q = 1.09 ps, τ_tr = 343 ps, ratio 313.9; expansion 313.3

Between 30 and 60 nm the lifetimes grow as d to the powers 0.90 and 2.75, not yet 1 and 3. The shifted setback explains the sign and rough size of the shortfall: doubling d multiplies d + 1/q_s by 65.09/35.09 = 1.855, not 2. The corresponding powers are log₂1.855 = 0.89 and three times that, 2.67. The first is close to the full value; the second overstates the shortfall, 0.33 against 0.25.

**8. How far the numbers can be trusted**

Linear screening needs a potential that is weak compared with E_F. For strong screening its variance is

⟨U²⟩ = n_i∫d²q/(2π)² |U|² = (n_i/(2πD²)) ∫₀^∞ q exp(−2qd) dq = n_i/(8πD²d²).

Divide by E_F² = n_s²/D² and set n_i = n_s. Since 8πn_s = 4k_F²,

U_rms/E_F = 1/(2k_F d) = 0.121.

Finite screening lowers this to 0.105, so the linear treatment is reasonable here.

The golden rule also assumes separate collisions: the quantum mean free path should be long compared with the correlation length of the potential. The correlation function is the transform of exp(−2qd), which is proportional to 2d/(r² + 4d²)^(3/2), so that length is about 2d. For strong screening

v_Fτ_q = (ħk_F/m)(2k_F d/Γ) = 2k_F²d/(πn_i) = 4d n_s/n_i,

where k_F² = 2πn_s was used. With n_i = n_s the path is 4d, twice the correlation length at any setback, so moving the donors away does not improve this condition. Finite screening lengthens the path to 2.3 times 2d at d = 30 nm, but it also lengthens the correlation length, to about 2(d + 1/q_s), so their ratio stays close to two. That is a modest margin, and τ_q should be read as an estimate. Momentum relaxation is better placed: v_Fτ_tr is about 12 μm, some 200 times 2d.

The angular formulas were tested at d = 30 nm in two other ways. A direct sum over final momenta with a narrow energy delta reproduced both rates within 1%, and a matrix solution of the Boltzmann equation on the Fermi circle reproduced τ_tr within 0.3%. These tests check the evaluation within the model, not the Born approximation.

The model omits background impurities, interface roughness, phonons, correlations among donors, the thickness of the electron layer, and exchange and correlation in the screening. A background impurity close to the electrons scatters through large angles: the ratio is 1.56 for the sheet of zero thickness, and it remains only a few units in a layer of realistic depth. Once such centres limit the mobility, (2k_F d)² no longer describes the ratio, however large the setback. The decision of section 1 then needs a separate determination of τ_q. The numerical output below lists the main computed values.

Computed results

```
effective mass: 0.067 electron masses
relative permittivity: 12.9
electron sheet density: 3.00e+15 m^-2
donor sheet density: 3.00e+15 m^-2
main setback d: 30 nm
Fermi wavenumber kF: 0.1373 nm^-1
Fermi energy: 10.72 meV
Fermi velocity: 2.372e+05 m/s
screening wavenumber qs: 0.1963 nm^-1
screening length 1/qs: 5.09 nm
base rate pi hbar n_i/m: 16.28 ps^-1
2 kF d: 8.238
qs d: 5.889
simple quantum lifetime: 0.506 ps
simple transport lifetime: 34.33 ps
simple ratio (2 kF d)^2: 67.86
full quantum lifetime: 0.584 ps
full transport lifetime: 51.15 ps
full lifetime ratio: 87.50
screening factor F at main setback: 1.310
small-angle ratio with F: 88.89
mobility: 134.3 m^2/(V s)
mobility, converted: 1.343e+06 cm^2/(V s)
sheet resistance: 15.50 ohm per square
rms scattering angle: 8.72 degrees
quantum level width hbar/tau_q: 1.126 meV
quantum mean free path: 138.7 nm
transport mean free path: 12.13 micrometres
quantum mean free path / (2d): 2.31
rms potential / EF, strong screening: 0.121
rms potential / EF, finite screening: 0.105
factor F at qs d = 0.1: 12.918
factor F at qs d = 1.0: 2.536
factor F at qs d = 10.0: 1.188
d = 15 nm: tau_q = 0.326 ps, tau_tr = 8.20 ps
d = 15 nm: full ratio = 25.13, (2 kF d)^2 = 16.96
d = 30 nm: tau_q = 0.584 ps, tau_tr = 51.15 ps
d = 30 nm: full ratio = 87.50, (2 kF d)^2 = 67.86
d = 60 nm: tau_q = 1.094 ps, tau_tr = 343.24 ps
d = 60 nm: full ratio = 313.87, (2 kF d)^2 = 271.43
power of d in tau_q, 30 to 60 nm: 0.904
power of d in tau_tr, 30 to 60 nm: 2.747
lifetime ratio for donors in the electron plane: 1.557
```
